**Apparent height of an insulating island at constant tunnelling current**

The program computes \(h=d+s_1-s_0\), where \(d\) is the island thickness and \(s_1\), \(s_0\) are the vacuum gaps over island and bare metal at equal current and bias. It compares \(h\) with the leading law \(h=d(1-\kappa_i/K)\), where \(\kappa_i\) is the film's decay constant and \(K\) the mean vacuum decay constant. It asserts that the potential agrees with a discretised Poisson equation and the transmission with direct integration of the Schrödinger equation. It also asserts the limits \(h=0\) for a vacuum film and \(h=d\) for an island of the substrate metal, the low-bias formula, and the law's growth of height with thickness at fixed transmission. For a 1.0 nm film with rough HfO2 parameters at 1 pA, the output shows \(h\) rising from 0.641 nm at −2 V to 0.793 nm at +2 V; the program asserts a steady rise over the sampled biases up to the film's band edge. A second film, 1.19 nm thick and with twice the mass, has the same height at +1 V but different heights at ±2 V. For the first film, with its band edge at 2.5 eV, five neglected effects, added singly, change the size of the rise from −2 to +2 V but not its sign, which is also asserted. The sign is not safe against the rough value of the edge: in the two-band film the rise vanishes for an edge near 3.2 eV, and at 3.4 eV the height falls by about 0.02 nm instead.

## Check in Python

```python
# Result under test: at constant current the apparent height of an insulating
# island, h = d + s1 - s0, is not its thickness d and changes with bias V.
# Leading law: h = d*(1 - kappa_film/K_vacuum), K = mean vacuum decay constant.
# s0, s1: vacuum gaps over bare metal and over the island at equal current.
# Energies in eV from the sample Fermi level, lengths in nm, V = sample bias.
# V > 0: electrons run from tip to sample. Film parameters are rough HfO2 values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18          # hbar^2/2m, eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
G0 = 2 * sc.e**2 / sc.h                             # conductance quantum, S
KT = sc.k * 300 / sc.e                              # thermal energy, eV
PHI, EF, ISET = 5.0, 7.0, 1e-12                     # eV, eV, A
EPS_OPT, BAND_GAP, TIP_AREA = 4.0, 5.8, 1.0         # -, eV, nm^2
FILM = dict(d=1.0, edge=2.5, mass=0.2, eps=20.0, dipole=0.0, gap=np.inf)
BARE = dict(FILM, d=0.0)


def image_energy(a, b, beta):
    """Charge in a gap: distance a to a surface of image strength beta,
    distance b to a metal (image strength one); sum over repeated images."""
    n = np.arange(300)[:, None]
    s = a + b
    terms = beta**n * (-beta / (2 * (a + n * s)) - 1 / (2 * (b + n * s))
                       + beta / ((n + 1) * s))
    return COULOMB / 2 * terms.sum(axis=0)


def profile(V, s, film, image=False):
    """Slice widths, potential energies, masses and band gaps, sample to tip."""
    d, eps, dip = film["d"], film["eps"], film["dipole"]
    if d == 0:
        dip = 0.0
    slope = (V - dip) / (s + d / eps)
    nf, nv = (24 if d > 0 else 0), 60
    zf = (np.arange(nf) + 0.5) * d / max(nf, 1)
    zv = (np.arange(nv) + 0.5) * s / nv
    uf = film["edge"] + slope * zf / eps
    uv = PHI + dip + slope * (d / eps + zv)
    if image:
        beta = (EPS_OPT - 1) / (EPS_OPT + 1) if d > 0 else 1.0
        left = film["edge"] + slope * d / eps if d > 0 else -EF
        floor = np.where(zv < s / 2, left, V - EF)
        uv = np.maximum(uv + image_energy(zv, s - zv, beta), floor)
    width = np.r_[np.full(nf, d / max(nf, 1)), np.full(nv, s / nv)]
    mass = np.r_[np.full(nf, film["mass"]), np.ones(nv)]
    gap = np.r_[np.full(nf, film["gap"]), np.full(nv, np.inf)]
    return width, np.r_[uf, uv], mass, gap


def transmission(E, V, s, film, Et=0.0, image=False):
    """Transmission at total energy E and transverse energy Et."""
    E = np.atleast_1d(np.asarray(E, float))
    width, U, mass, gap = profile(V, s, film, image)
    x = U[:, None] - E
    x = x * (1 - x / gap[:, None])
    q = np.sqrt((mass[:, None] * x + Et) / C + 1e-12 + 0j)
    g = q / mass[:, None]
    ch, sh = np.cosh(q * width[:, None]), np.sinh(q * width[:, None])
    up, down = g * sh, sh / g
    ks = np.sqrt((E + EF - Et) / C)
    kt = np.sqrt((E - V + EF - Et) / C)
    psi, flux = np.ones(len(E), complex), -1j * ks
    for j in range(len(width)):
        psi, flux = ch[j] * psi + down[j] * flux, up[j] * psi + ch[j] * flux
    incoming = (psi + 1j * flux / kt) / 2
    return ks / (kt * np.abs(incoming)**2)


def current(V, s, film, image=False, thermal=False, transverse=False, n=24):
    lo, hi = min(0.0, V), max(0.0, V)
    if thermal:
        lo, hi, n = lo - 12 * KT, hi + 12 * KT, 64
    x, w = np.polynomial.legendre.leggauss(n)
    E, w = lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2
    if thermal:
        w = w * np.abs(expit((V - E) / KT) - expit(-E / KT))
    Et = 0.0
    if transverse:
        y, wy = np.polynomial.legendre.leggauss(20)
        u, wu = (y + 1) / 2, wy / 2
        et, wt = 4 * u**2, 8 * u * wu * TIP_AREA / (4 * np.pi * C)
        Et = np.repeat(et, len(E))
        w = np.outer(wt, w).ravel()
        E = np.tile(E, len(et))
    return G0 * np.sum(w * transmission(E, V, s, film, Et, image))


def gap_at_current(V, film, iset=ISET, **opt):
    return brentq(lambda s: np.log(current(V, s, film, **opt) / iset),
                  0.05, 4.0, xtol=1e-9)


def height(V, film=FILM, iset=ISET, **opt):
    return (film["d"] + gap_at_current(V, film, iset, **opt)
            - gap_at_current(V, BARE, iset, **opt))


def gap_at_transmission(V, film, target):
    E = max(V, 0.0)
    return brentq(lambda s: np.log(transmission(E, V, s, film)[0] / target),
                  0.05, 4.0, xtol=1e-9)


def mean_kappa(V):
    v = abs(V)
    return 2 * (PHI**1.5 - (PHI - v)**1.5) / (3 * v * np.sqrt(C))


def exponent_law(V, film=FILM):
    barrier = max(film["edge"] - max(V, 0.0), 0.0)
    return film["d"] * (1 - np.sqrt(film["mass"] * barrier / C) / mean_kappa(V))


# Electrostatics: discretised Poisson equation against the potential used.
cell, nfilm, nvac, Vt = 0.05, 20, 12, 2.0
perm = np.r_[np.full(nfilm, FILM["eps"]), np.ones(nvac)]
A = np.diag(perm[:-1] + perm[1:]) - np.diag(perm[1:-1], 1) - np.diag(perm[1:-1], -1)
rhs = np.zeros(nfilm + nvac - 1)
rhs[-1] = perm[-1] * Vt
nodes = np.r_[0.0, np.linalg.solve(A, rhs), Vt]
wid, pot, mas, _ = profile(Vt, nvac * cell, FILM)
mid = np.cumsum(wid) - wid / 2
offset = np.where(mas < 1, FILM["edge"], PHI)
poisson = np.interp(mid, cell * np.arange(len(nodes)), nodes)
assert np.max(np.abs(pot - offset - poisson)) < 1e-9

# Transmission: direct integration of the Schroedinger equation.
Et0, st = 1.5, 0.6
fld = Vt / (st + FILM["d"] / FILM["eps"])
k_s, k_t = np.sqrt((Et0 + EF) / C), np.sqrt((Et0 - Vt + EF) / C)
state = np.array([1.0 + 0j, -1j * k_s])
for length, m, u0, du in ((FILM["d"], FILM["mass"], FILM["edge"], fld / FILM["eps"]),
                          (st, 1.0, PHI + fld * FILM["d"] / FILM["eps"], fld)):
    state = solve_ivp(lambda z, y: [m * y[1], (u0 + du * z - Et0) / C * y[0]],
                      (0, length), state, rtol=1e-9, atol=1e-10).y[:, -1]
T_ode = k_s / (k_t * abs((state[0] + 1j * state[1] / k_t) / 2)**2)
T_slice = transmission(Et0, Vt, st, FILM)[0]
assert abs(T_slice / T_ode - 1) < 1e-3

# Limits: a film of vacuum is invisible, an island of the same metal shows d.
# The vacuum film must be thinner than the bare gap to fit under the tip.
d_vac = 0.4
h_vac = height(1.0, dict(FILM, d=d_vac, edge=PHI, mass=1.0, eps=1.0))
h_met = height(1.0, dict(FILM, edge=-EF, mass=1.0, eps=1e9))
assert abs(h_vac) < 1e-3 and abs(h_met - FILM["d"]) < 1e-3

# Low bias: opaque-barrier formula with its interface factor.
kv, ki = np.sqrt(PHI / C), np.sqrt(FILM["mass"] * FILM["edge"] / C)
km, gi = np.sqrt(EF / C), ki / FILM["mass"]
factor = (km**2 + kv**2) / (km**2 + gi**2) * 4 * gi**2 / (gi + kv)**2
h_low_exp = FILM["d"] * (1 - ki / kv)
h_low_match = np.log(factor) / (2 * kv)
h_low = height(1e-3, iset=1e-3 * ISET)
assert abs(h_low - h_low_exp - h_low_match) < 5e-4

# Finite bias: growth of h per unit thickness at fixed transmission.
slopes = []
for V in (-2.0, 1.0, 2.0):
    s_a, s_b = (gap_at_transmission(V, dict(FILM, d=d, eps=1e9), 1e-14)
                for d in (1.5, 2.5))
    slopes.append((V, 1 + s_b - s_a, exponent_law(V) / FILM["d"]))
    assert abs(slopes[-1][1] - slopes[-1][2]) < 0.005

# Full model: constant-current curve at fixed structure.
biases = [-2.0, -1.0, -0.5, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 3.5, 4.0]
rows = []
for V in biases:
    s0, s1 = gap_at_current(V, BARE), gap_at_current(V, FILM)
    field = 10 * V / (s1 + FILM["d"] / FILM["eps"]) / FILM["eps"]
    rows.append((V, s0, s1, FILM["d"] + s1 - s0, exponent_law(V), field))
curve = {r[0]: r[3] for r in rows}
below = [curve[V] for V in biases if V <= FILM["edge"]]
assert np.all(np.diff(below) > 0)
assert all(abs(curve[V] - FILM["d"]) < 0.1 for V in (3.5, 4.0))
assert abs(height(4.0, n=48) - curve[4.0]) < 1e-4

# Origin of the difference between the full model and the exponent law at +2 V.
stiff = dict(FILM, eps=1e9)
h_stiff = height(2.0, stiff)
s_ref = gap_at_current(2.0, BARE)
T_ref = transmission(2.0, 2.0, s_ref, BARE)[0]
h_single = FILM["d"] + gap_at_transmission(2.0, stiff, T_ref) - s_ref
assert abs(h_single - exponent_law(2.0)) < abs(curve[2.0] - exponent_law(2.0))

# Same height at +1 V from a film of other mass and other thickness.
d_other = brentq(lambda d: height(1.0, dict(FILM, mass=0.4, d=d)) - curve[1.0],
                 0.9, 1.6, xtol=1e-6)
other = dict(FILM, mass=0.4, d=d_other)
h_other = {V: height(V, other) for V in (-2.0, 1.0, 2.0)}
assert d_other > 1.05 and abs(h_other[2.0] - curve[2.0]) > 0.01

# Neglected effects; image sum checked against its midpoint value for two metals.
assert abs(image_energy(np.array([0.5]), np.array([0.5]), 1.0)[0]
           / (-COULOMB * np.log(2)) - 1) < 0.01
cases = [("none (reference)", FILM, {}),
         ("300 K occupation", FILM, dict(thermal=True)),
         ("image force in gap", FILM, dict(image=True)),
         ("surface dipole -0.5 eV", dict(FILM, dipole=-0.5), {}),
         ("transverse momentum", FILM, dict(transverse=True)),
         ("two-band film", dict(FILM, gap=BAND_GAP), {})]
effects = [(name, height(-2.0, f, **o), height(2.0, f, **o)) for name, f, o in cases]
assert all(hp > hm for _, hm, hp in effects)
allfilm = dict(FILM, dipole=-0.5, gap=BAND_GAP)
allopt = dict(thermal=True, image=True, transverse=True)
effects.append(("all five together", height(-2.0, allfilm, **allopt),
                height(2.0, allfilm, **allopt)))

print(f"work function {PHI} eV, metal Fermi energy {EF} eV")
print(f"film: d {FILM['d']} nm, edge {FILM['edge']} eV, "
      f"mass {FILM['mass']} m_e, eps {FILM['eps']}")
print(f"set current {ISET*1e12:.1f} pA; hbar^2/2m {C:.6f} eV nm^2")
print(f"check T at 1.5 eV, V=2 V, s=0.6 nm: slices {T_slice:.5e}, ODE {T_ode:.5e}")
print(f"h of {d_vac} nm vacuum film {abs(h_vac):.4f} nm (magnitude)")
print(f"h of {FILM['d']} nm metal island {h_met:.4f} nm")
print(f"kappa vacuum {kv:.3f} /nm, kappa film {ki:.3f} /nm")
print(f"metal k {km:.3f} /nm, g film {gi:.3f} /nm, factor C {factor:.4f}")
print(f"low-bias h: exponent {h_low_exp:.4f} nm, matching {h_low_match:.4f} nm")
print(f"low-bias h: full model {h_low:.4f} nm")
print("dh/dd at fixed transmission: V, computed, law")
for V, a, b in slopes:
    print(f"  {V:+.1f} V  {a:.4f}  {b:.4f}")
print("V(V)  s0(nm)  s1(nm)  h(nm)  law(nm)  film field(MV/cm)")
for r in rows:
    print(f"{r[0]:+.1f}  {r[1]:.4f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.4f}  {r[5]:+.2f}")
print("(law column at and above 2.5 V is just d)")
print(f"h change from -2 V to +2 V: {curve[2.0]-curve[-2.0]:.4f} nm")
print(f"mean vacuum kappa K at 2 V: {mean_kappa(2.0):.3f} /nm")
print(f"h at +1 V and 10 pA: {height(1.0, iset=10*ISET):.4f} nm")
print(f"+2 V: full {curve[2.0]:.4f} nm, eps infinite {h_stiff:.4f} nm")
print(f"+2 V: also single energy {h_single:.4f} nm, law {exponent_law(2.0):.4f} nm")
print(f"other film: mass {other['mass']} m_e, thickness {d_other:.4f} nm")
for V, hv in h_other.items():
    print(f"  {V:+.1f} V: h other {hv:.4f} nm, h first {curve[V]:.4f} nm")
print(f"inputs for sizing: optical eps {EPS_OPT}, gap {BAND_GAP} eV, "
      f"area {TIP_AREA} nm^2")
print("effect added: h(-2 V), h(+2 V), difference, all in nm")
for name, hm, hp in effects:
    print(f"  {name}: {hm:.4f}, {hp:.4f}, {hp-hm:+.4f}")
print("finished without a failed check")
```

It prints:

```
work function 5.0 eV, metal Fermi energy 7.0 eV
film: d 1.0 nm, edge 2.5 eV, mass 0.2 m_e, eps 20.0
set current 1.0 pA; hbar^2/2m 0.038100 eV nm^2
check T at 1.5 eV, V=2 V, s=0.6 nm: slices 6.52635e-08, ODE 6.52631e-08
h of 0.4 nm vacuum film 0.0000 nm (magnitude)
h of 1.0 nm metal island 1.0000 nm
kappa vacuum 11.456 /nm, kappa film 3.623 /nm
metal k 13.555 /nm, g film 18.113 /nm, factor C 0.9237
low-bias h: exponent 0.6838 nm, matching -0.0035 nm
low-bias h: full model 0.6803 nm
dh/dd at fixed transmission: V, computed, law
  -2.0 V  0.6456  0.6455
  +1.0 V  0.7417  0.7417
  +2.0 V  0.8414  0.8415
V(V)  s0(nm)  s1(nm)  h(nm)  law(nm)  film field(MV/cm)
-2.0  0.9113  0.5522  0.6410  0.6455  -1.66
-1.0  0.8589  0.5165  0.6576  0.6665  -0.88
-0.5  0.8235  0.4910  0.6676  0.6755  -0.46
+0.5  0.8235  0.5208  0.6973  0.7098  +0.44
+1.0  0.8589  0.5794  0.7205  0.7417  +0.79
+1.5  0.8857  0.6373  0.7516  0.7828  +1.09
+2.0  0.9113  0.7042  0.7930  0.8415  +1.33
+2.5  0.9380  0.7872  0.8493  1.0000  +1.49
+3.0  0.9670  0.8954  0.9284  1.0000  +1.59
+3.5  0.9993  0.9978  0.9985  1.0000  +1.67
+4.0  1.0359  1.0382  1.0023  1.0000  +1.84
(law column at and above 2.5 V is just d)
h change from -2 V to +2 V: 0.1520 nm
mean vacuum kappa K at 2 V: 10.219 /nm
h at +1 V and 10 pA: 0.7192 nm
+2 V: full 0.7930 nm, eps infinite 0.8066 nm
+2 V: also single energy 0.8385 nm, law 0.8415 nm
other film: mass 0.4 m_e, thickness 1.1928 nm
  -2.0 V: h other 0.6032 nm, h first 0.6410 nm
  +1.0 V: h other 0.7205 nm, h first 0.7205 nm
  +2.0 V: h other 0.8366 nm, h first 0.7930 nm
inputs for sizing: optical eps 4.0, gap 5.8 eV, area 1.0 nm^2
effect added: h(-2 V), h(+2 V), difference, all in nm
  none (reference): 0.6410, 0.7930, +0.1520
  300 K occupation: 0.6411, 0.7936, +0.1525
  image force in gap: 0.5284, 0.7282, +0.1998
  surface dipole -0.5 eV: 0.6537, 0.8121, +0.1584
  transverse momentum: 0.5786, 0.7100, +0.1315
  two-band film: 0.7546, 0.8082, +0.0536
  all five together: 0.6014, 0.6877, +0.0863
finished without a failed check
```
